# Appendix: Strain splitting of the Γ8 valence edge and hole masses at high stress

## 1. Premises and conventions

A diamond-structure semiconductor has a fourfold valence edge Γ8 at $\mathbf k=0$. Its states transform like those of an angular momentum $J=3/2$. The premises are:

- Energies are hole energies, $E_h=-E_{\rm electron}$, so the top of the valence band is the lowest hole level.
- Strain is homogeneous and enters to first order. The wave vector enters to second order, and products of strain and wave vector are dropped.
- The split-off doublet is left out. The strain splitting and the kinetic energies are therefore taken as small compared with the spin-orbit splitting $\Delta_{\rm so}$.
- Strains $\varepsilon_{ij}$ are tensor components, positive for elongation. The uniaxial stress is a compression of magnitude $X>0$ along a unit vector $\mathbf n$, so that $\sigma_{ij}=-X n_i n_j$.
- The deformation potentials $b$ and $d$ are negative in the sign convention of the Hamiltonian below. The Luttinger parameters obey $0<\gamma_2\le\gamma_3$ and $\gamma_1>2\gamma_3$.
- The holes are non-degenerate and follow Boltzmann statistics.

Define the symmetrised, traceless operators

$$D_{ij}=\tfrac12(J_iJ_j+J_jJ_i)-\tfrac54\delta_{ij},\qquad D_{xx}+D_{yy}+D_{zz}=J^2-\tfrac{15}{4}=0 .$$

The identity and the five independent $D_{ij}$ span the Hermitian $4\times4$ matrices that are even under time reversal. Under the cubic group they form one singlet, one doublet and one triplet. A symmetric tensor such as $\varepsilon_{ij}$ or $k_ik_j$ splits in the same way. Each tensor thus enters an invariant Hamiltonian with three constants. Inversion symmetry removes terms linear in $\mathbf k$. The Hamiltonian is

$$H=-a_v\,{\rm tr}\,\varepsilon+H_\varepsilon+\frac{\hbar^2}{2m_0}\gamma_1k^2+W,$$

$$H_\varepsilon=b\sum_i D_{ii}\varepsilon_{ii}+\frac{2d}{\sqrt3}\left(D_{xy}\varepsilon_{xy}+D_{yz}\varepsilon_{yz}+D_{zx}\varepsilon_{zx}\right),$$

$$W=-\frac{\hbar^2}{2m_0}\left[2\gamma_2\sum_iD_{ii}k_i^2+4\gamma_3\left(D_{xy}k_xk_y+D_{yz}k_yk_z+D_{zx}k_zk_x\right)\right].$$

The dilation term $-a_v\,{\rm tr}\,\varepsilon$ shifts all four levels equally. Energies are counted from this shifted centre.

## 2. The square of a traceless operator

Both $H_\varepsilon$ and $W$ have the form

$$V=\sum_i p_iD_{ii}+2\left(q_xD_{yz}+q_yD_{zx}+q_zD_{xy}\right)$$

with real coefficients. The spectrum of $V$ follows from its square.

Order the basis as $m_J=3/2,\,1/2,\,-1/2,\,-3/2$. Let Pauli matrices $s$ act on the choice between the first and the second pair of states, and let $t$ act within a pair. The matrix elements of $J_z$ and $J_\pm$ give

$$D_{zz}=s_zt_z,\quad \frac{D_{xx}-D_{yy}}{\sqrt3}=s_x,\quad \frac{2D_{xy}}{\sqrt3}=s_y,\quad \frac{2D_{zx}}{\sqrt3}=s_zt_x,\quad \frac{2D_{yz}}{\sqrt3}=s_zt_y .$$

For instance, $J_x^2-J_y^2=(J_+^2+J_-^2)/2$ connects $3/2$ with $-1/2$ and $1/2$ with $-3/2$, each with element $\sqrt3$. Each of the five matrices squares to the identity. Any two of them anticommute, because the $s$ factors anticommute when they differ, and the $t$ factors do so when both $s$ factors are $s_z$.

Since $D_{xx}+D_{yy}=-D_{zz}$, the diagonal part of $V$ is

$$\sum_ip_iD_{ii}=\left(p_z-\frac{p_x+p_y}{2}\right)D_{zz}+\frac{\sqrt3}{2}(p_x-p_y)\frac{D_{xx}-D_{yy}}{\sqrt3}.$$

The other three coefficients are $\sqrt3\,q_x$, $\sqrt3\,q_y$ and $\sqrt3\,q_z$. All cross terms cancel in the square, and

$$V^2=R^2\,\mathbb 1,\qquad R^2=\tfrac12\left[(p_x-p_y)^2+(p_y-p_z)^2+(p_z-p_x)^2\right]+3\left(q_x^2+q_y^2+q_z^2\right).\tag{1}$$

The trace of $V$ vanishes, so for $R>0$ its eigenvalues are $+R$ and $-R$, each twofold. The operators $V$ behave as vectors in five dimensions with length $R$. The scalar product of two of them is $\tfrac14{\rm tr}(VV')$, which is the polarised form of equation (1):

$$V\cdot V'=\tfrac12\left[(p_x-p_y)(p'_x-p'_y)+\text{cyclic}\right]+3\sum_iq_iq'_i.\tag{2}$$

## 3. Splitting of the edge

At $\mathbf k=0$ the coefficients are $p_i=b\,\varepsilon_{ii}$ and $q_z=d\,\varepsilon_{xy}/\sqrt3$, with cyclic partners. Equation (1) gives the splitting $\delta=2R$:

$$\boxed{\;\delta=2\sqrt{\frac{b^2}{2}\left[(\varepsilon_{xx}-\varepsilon_{yy})^2+\text{cyclic}\right]+d^2\left(\varepsilon_{xy}^2+\varepsilon_{yz}^2+\varepsilon_{zx}^2\right)}\;}\tag{3}$$

Hooke's law for a cubic crystal reads $\varepsilon_{xx}=S_{11}\sigma_{xx}+S_{12}(\sigma_{yy}+\sigma_{zz})$ and $\varepsilon_{xy}=\tfrac12S_{44}\sigma_{xy}$, with cyclic partners. The factor $\tfrac12$ belongs to the tensor shear strain, and $S_{44}=1/C_{44}$.

**Compression along [001].** The one stress component is $\sigma_{zz}=-X$. The shear strains vanish, and $\varepsilon_{zz}-\varepsilon_{xx}=-(S_{11}-S_{12})X$. Two of the three squared differences in equation (3) are equal and the third is zero, so

$$\delta_{001}=2|b|(S_{11}-S_{12})X,\qquad H_\varepsilon=-b(S_{11}-S_{12})X\,D_{zz}.$$

Mechanical stability requires $S_{11}>S_{12}$, which makes this splitting positive.

**Compression along [111].** All components are $\sigma_{ij}=-X/3$. The normal strains are equal and drop out of the splitting. Each shear strain is $-S_{44}X/6$. Hence

$$\delta_{111}=2|d|\sqrt3\,\frac{S_{44}X}{6}=\frac{|d|S_{44}X}{\sqrt3}.\tag{4}$$

To identify the levels, let $J_n=\mathbf n\cdot\mathbf J=(J_x+J_y+J_z)/\sqrt3$. Squaring gives

$$J_n^2-\tfrac54=\tfrac23\left(D_{xy}+D_{yz}+D_{zx}\right).$$

In both geometries the strain term becomes

$$H_\varepsilon=\frac{\delta}{2}\,\hat S,\qquad \hat S=J_n^2-\tfrac54,$$

where the positive sign follows from $b<0$ and $d<0$. The operator $\hat S$ equals $+1$ for $m_J=\pm3/2$ and $-1$ for $m_J=\pm1/2$, with $m_J$ counted along the stress axis. Compression therefore places the doublet $m_J=\pm1/2$ at hole energy $-\delta/2$, which is the top of the valence band.

## 4. Masses of the separated doublets

Split the vector $W$ into a part along $\hat S$ and a part orthogonal to it:

$$W=w_\parallel\hat S+W_\perp,\qquad w_\parallel=\hat S\cdot W,\qquad W_\perp^2=w_\perp^2\,\mathbb 1 .$$

By equation (1) the eigenvalues of the complete Hamiltonian are

$$E_\pm(\mathbf k)=\frac{\hbar^2}{2m_0}\gamma_1k^2\pm\sqrt{\left(\frac{\delta}{2}+w_\parallel\right)^2+w_\perp^2}.\tag{5}$$

For [111] the vector $\hat S$ has $q'_i=1/3$ and $p'_i=0$, while $W$ has $q_z=-(\hbar^2/2m_0)\,2\gamma_3k_xk_y$ and cyclic partners. Equation (2) gives

$$w_\parallel=-\frac{\hbar^2}{2m_0}\,2\gamma_3\,(k_xk_y+k_yk_z+k_zk_x).$$

Let $k_\parallel=\mathbf n\cdot\mathbf k$ and $k_\perp^2=k^2-k_\parallel^2$. From $3k_\parallel^2=(k_x+k_y+k_z)^2$ one finds $2(k_xk_y+k_yk_z+k_zk_x)=2k_\parallel^2-k_\perp^2$.

For [001] the vector $\hat S=D_{zz}$ has $p'_z=1$ as its one non-zero coefficient. Then $w_\parallel=p_z-(p_x+p_y)/2$ with $p_i=-(\hbar^2/2m_0)2\gamma_2k_i^2$. Both cases have the form

$$w_\parallel=-\frac{\hbar^2}{2m_0}\,\tilde\gamma\,(2k_\parallel^2-k_\perp^2),\qquad \tilde\gamma=\gamma_2\ \text{for [001]},\quad \tilde\gamma=\gamma_3\ \text{for [111]}.$$

For $|w_\parallel|,w_\perp\ll\delta$ the root in equation (5) expands as

$$\sqrt{\left(\frac{\delta}{2}+w_\parallel\right)^2+w_\perp^2}=\frac{\delta}{2}+w_\parallel+\frac{w_\perp^2}{\delta}+O(k^6).\tag{6}$$

The term $w_\perp^2/\delta$ is of fourth order in $\mathbf k$ and leaves the band-edge masses unchanged. Collecting the quadratic terms gives

| Doublet | Edge (hole energy) | $m_0/m_\parallel$ | $m_0/m_\perp$ |
|---|---|---|---|
| $m_J=\pm1/2$ | $-\delta/2$ | $\gamma_1+2\tilde\gamma$ | $\gamma_1-\tilde\gamma$ |
| $m_J=\pm3/2$ | $+\delta/2$ | $\gamma_1-2\tilde\gamma$ | $\gamma_1+\tilde\gamma$ |

Within the four-band model these curvatures at $\mathbf k=0$ do not depend on the size of $\delta$, provided $\delta>0$. The size of $\delta$ sets the range of $\mathbf k$ over which the parabolas hold.

## 5. Effective density of states

Write $A_\parallel=\gamma_1+2\tilde\gamma$ and $A_\perp=\gamma_1-\tilde\gamma$ for the lower hole doublet. Let $E_v$ be the electron energy of the top of the valence band and $E_F$ the Fermi level. The hole density is $p=N_v\exp[-(E_F-E_v)/k_BT]$. The two states of the doublet and three Gaussian integrals give, in the parabolic limit,

$$N_v^{(0)}=2\int\frac{d^3k}{(2\pi)^3}\,e^{-\hbar^2(A_\parallel k_\parallel^2+A_\perp k_\perp^2)/2m_0k_BT}=2\left(\frac{m_0k_BT}{2\pi\hbar^2}\right)^{3/2}\frac{1}{A_\perp\sqrt{A_\parallel}}.\tag{7}$$

This corresponds to a density-of-states mass $m_d=(m_\parallel m_\perp^2)^{1/3}$.

The condition of high stress follows from the terms left out of equation (7). Let $w$ be the length of the vector $W$, and let $K=k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2$. Equation (1) gives

$$w^2=\left(\frac{\hbar^2}{2m_0}\right)^2\left[4\gamma_2^2k^4+12(\gamma_3^2-\gamma_2^2)K\right].$$

**Upper doublet.** Since $K\le k^4/3$, the length obeys $w\le(\hbar^2/2m_0)\,2\gamma_3k^2$. The triangle inequality applied to equation (5) then gives

$$E_\pm\ge\pm\frac{\delta}{2}+\frac{\hbar^2}{2m_0}(\gamma_1-2\gamma_3)k^2 .$$

The lower band thus has its single minimum at $\mathbf k=0$. The holes in the upper band, relative to the density from equation (7), are bounded by

$$B=\frac{A_\perp\sqrt{A_\parallel}}{(\gamma_1-2\gamma_3)^{3/2}}\,e^{-\delta/k_BT}.\tag{8}$$

**Non-parabolicity for [111].** Let $\varphi$ be the azimuth about the stress axis. The three components of $\mathbf k$ are $k_\parallel/\sqrt3+\sqrt{2/3}\,k_\perp\cos(\varphi-2\pi j/3)$ with $j=0,1,2$. Substitution gives

$$K=\frac{k_\parallel^4}{3}+\frac{k_\perp^4}{4}-\frac{\sqrt2}{3}k_\parallel k_\perp^3\cos3\varphi .$$

Subtracting $w_\parallel^2=(\hbar^2/2m_0)^2\gamma_3^2(2k_\parallel^2-k_\perp^2)^2$ from $w^2$ leaves

$$w_\perp^2=\left(\frac{\hbar^2}{2m_0}\right)^2\left[(\gamma_2^2+2\gamma_3^2)k_\perp^4+4(2\gamma_2^2+\gamma_3^2)k_\parallel^2k_\perp^2-4\sqrt2(\gamma_3^2-\gamma_2^2)k_\parallel k_\perp^3\cos3\varphi\right].$$

By equation (6) the lower band is lowered by $w_\perp^2/\delta$, which multiplies the Boltzmann factor by $1+w_\perp^2/(\delta k_BT)$ to first order. The Gaussian weight of equation (7) does not depend on $\varphi$, so the last term averages to zero. The remaining averages are

$$\left\langle\frac{\hbar^2k_\parallel^2}{2m_0}\right\rangle=\frac{k_BT}{2A_\parallel},\qquad \left\langle\frac{\hbar^2k_\perp^2}{2m_0}\right\rangle=\frac{k_BT}{A_\perp},\qquad \left\langle\left(\frac{\hbar^2k_\perp^2}{2m_0}\right)^2\right\rangle=\frac{2(k_BT)^2}{A_\perp^2}.$$

They give

$$N_v=N_v^{(0)}\left[1+c\,\frac{k_BT}{\delta}+O\!\left(\left(\frac{k_BT}{\delta}\right)^2\right)\right],\qquad c=\frac{2(\gamma_2^2+2\gamma_3^2)}{A_\perp^2}+\frac{2(2\gamma_2^2+\gamma_3^2)}{A_\parallel A_\perp}.\tag{9}$$

The order of the remainder follows from scaling $\mathbf k$ with $\sqrt{k_BT}$. High stress, for the purpose of hole statistics, means $\delta\gg k_BT$. The omission of the split-off doublet requires $\delta\ll\Delta_{\rm so}$ at the same time.

## 6. Illustration: p-type silicon under [111] compression

Consider non-degenerate free holes in silicon at 4 K under a compression of 0.1 GPa along [111]. The compiled stiffness is $C_{44}$ = 79.51 GPa (Oses 2018), with no temperature stated. The compiled spin-orbit splitting is 44.0 meV at 300 K (Ioffe Institute NSM archive). Both are used here as the model's values at the temperature of the example. The remaining parameters are assumed: $|d|$ = 5 eV, $\gamma_1$ = 4.3, $\gamma_2$ = 0.3 and $\gamma_3$ = 1.4.

**Splitting.** The compliance is $S_{44}=1/C_{44}$ = 0.0126 GPa⁻¹, and each shear strain has the magnitude 2.10 × 10⁻⁴. Equation (4) gives $\delta$ = 3.63 meV. The thermal energy is $k_BT$ = 0.345 meV. The two ratios that enter the conditions at the end of Section 5 are $k_BT/\delta$ = 0.0949 and $\delta/\Delta_{\rm so}$ = 0.0825.

**Masses.** The holes occupy the doublet $m_J=\pm1/2$. Its inverse masses are $A_\parallel$ = 7.10 and $A_\perp$ = 2.90, so that $m_\parallel$ = 0.141 $m_0$ and $m_\perp$ = 0.345 $m_0$. The density-of-states mass is $m_d$ = 0.256 $m_0$.

**Effective density of states.** Equation (7) gives $N_v^{(0)}$ = 5.00 × 10¹⁵ cm⁻³. By equation (8) the upper doublet adds at most the fraction 1.1 × 10⁻⁴ of this density. The coefficient in equation (9) is $c$ = 1.16, and the factor in brackets is 1.11 to first order. The four-band model with these parameters therefore has, to first order in $k_BT/\delta$,

$N_v$ = 5.55 × 10¹⁵ cm⁻³.